# Appendix: Fermi-liquid lifetime of a hot electron

## Premises and conventions

An electron of energy $E$ is added to a metal whose other electrons are in equilibrium at temperature $T$. The lifetime $\tau$ is the inverse of the rate at which electron–electron collisions remove it from its state. Energies are measured from the Fermi energy, $\xi=E-E_F$, and SI units are used. The premises are as follows.

1. The metal is a uniform, spin-unpolarised electron gas with $\varepsilon_k=\hbar^2k^2/2m$, density $n=k_F^3/3\pi^2$, volume $\Omega$ and a rigid neutralising background.
2. Collisions follow Fermi's golden rule, without interference between direct and exchange amplitudes.
3. The interaction is screened statically, in the long-wavelength (Thomas–Fermi) form.
4. Both $|\xi|$ and $k_BT$ are small compared with $E_F$ and with $\hbar v_Fq_s$, where $v_F=\hbar k_F/m$ and $q_s$ is the screening wavenumber. The leading order in these ratios is kept, so the chemical potential is set equal to $E_F$.
5. For the closed Quinn–Ferrell prefactor, $q_s\ll 2k_F$.

## Step 1: screened interaction

The density of states at the Fermi energy, for both spins and per volume, is

$$D=\frac{dn}{dE_F}=\frac{k_F^2}{\pi^2}\,\frac{dk_F}{dE_F}=\frac{mk_F}{\pi^2\hbar^2}.$$

A slowly varying static potential energy $U$ changes the electron density by $-DU$. For the potential energy created by one electron, Poisson's equation in Fourier space reads $q^2U_q=(e^2/\varepsilon_0)(1-DU_q)$. Its solution is the screened interaction

$$V_q=\frac{e^2}{\varepsilon_0}\,\frac{1}{q^2+q_s^2},\qquad q_s^2=\frac{e^2D}{\varepsilon_0}.$$

## Step 2: golden rule

The hot electron goes from $\mathbf k$ to $\mathbf k-\mathbf q$, and a partner of spin $\sigma'$ goes from $\mathbf k'$ to $\mathbf k'+\mathbf q$. The partner state must be occupied and both final states empty. With the Fermi function $f$,

$$\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf q}\sum_{\mathbf k'\sigma'}\frac{V_q^2}{\Omega^2}\,f_{k'}(1-f_{\mathbf k-\mathbf q})(1-f_{\mathbf k'+\mathbf q})\,\delta(\varepsilon_k+\varepsilon_{k'}-\varepsilon_{\mathbf k-\mathbf q}-\varepsilon_{\mathbf k'+\mathbf q}).$$

For opposite spins this is the golden rule directly. For parallel spins each pair of final states occurs twice in the sum over $\mathbf q$, so the weight is $\tfrac12(V_q-V_{q'})^2$, where $\mathbf q'=\mathbf k-\mathbf k'-\mathbf q$ is the transfer with the final states exchanged. Premise 2 removes the cross term. Relabelling the final states in the term $V_{q'}^2$ then gives the same expression as for opposite spins, and the sum over $\sigma'$ yields a factor 2.

The energy $w$ passed to the partner is introduced by writing the delta function as

$$\int dw\,\delta(\varepsilon_k-\varepsilon_{\mathbf k-\mathbf q}-w)\,\delta(\varepsilon_{\mathbf k'+\mathbf q}-\varepsilon_{k'}-w).$$

## Step 3: angular integrals

**Partner.** Let $c'$ be the cosine of the angle between $\mathbf k'$ and $\mathbf q$. Since

$$\varepsilon_{\mathbf k'+\mathbf q}-\varepsilon_{k'}=\frac{\hbar^2}{m}\left(k'qc'+\frac{q^2}{2}\right),$$

the integral of its delta function over $c'$ is $m/(\hbar^2k'q)$, if the root lies between $-1$ and $1$. With $k'\,dk'=m\,d\varepsilon'/\hbar^2$, the partner sum per volume becomes

$$S(q,w)=2\,\frac{2\pi}{(2\pi)^3}\int k'^2dk'\,\frac{m}{\hbar^2k'q}\,f(1-f)=\frac{m^2}{2\pi^2\hbar^4q}\int d\varepsilon'\,f(\varepsilon')\,[1-f(\varepsilon'+w)].$$

Here $\varepsilon'$ is measured from $E_F$ in the last integral, and its lower limit is moved to $-\infty$ because $k_BT\ll E_F$ and $|w|\ll E_F$.

**Hot electron.** With $c$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, the energy loss is $\hbar^2(kqc-q^2/2)/m$. Its delta function integrates over $c$ to $m/(\hbar^2kq)$, and $k$ is replaced by $k_F$ at leading order.

**Range of $q$.** The occupation factors confine $|w|$ to the order of $|\xi|+k_BT$. As these energies tend to zero, the roots tend to $c=q/2k_F$ and $c'=-q/2k_F$, which are allowed for $0<q<2k_F$. At finite energies, strips at the two ends, with widths of order $(|\xi|+k_BT)/\hbar v_F$, are affected. Because $V_q$ is bounded by its finite value at $q=0$, their contribution vanishes at leading order.

Replacing $\sum_{\mathbf q}$ by $\Omega\int d^3q/(2\pi)^3$ and collecting the factors gives

$$\frac1\tau=\frac{2\pi}{\hbar}\int_0^{2k_F}\frac{2\pi q^2dq}{(2\pi)^3}\,\frac{m}{\hbar^2k_Fq}\,\frac{m^2}{2\pi^2\hbar^4q}\,V_q^2\;I
=\frac{m^3}{4\pi^3\hbar^7k_F}\,I\int_0^{2k_F}V_q^2\,dq,$$

where the remaining energy integral is

$$I=\int dw\,[1-f(\xi-w)]\int d\varepsilon'\,f(\varepsilon')[1-f(\varepsilon'+w)].$$

## Step 4: energy integral

Put $z=\xi/k_BT$, $y=w/k_BT$ and $u=\varepsilon'/k_BT$, and define $n_F(x)=1/(e^x+1)$ and $n_B(x)=1/(e^x-1)$.

**Inner integral.** The ratio of $n_F(u+y)[1-n_F(u)]$ to $n_F(u)[1-n_F(u+y)]$ is $e^{-y}$. Their difference is $n_F(u)-n_F(u+y)$, hence

$$n_F(u)[1-n_F(u+y)]=\frac{n_F(u)-n_F(u+y)}{1-e^{-y}}.$$

The numerator equals $-\int_0^y n_F'(u+s)\,ds$. Its integral over all $u$ is $y$, because $-n_F'$ has unit area. The inner integral is therefore $y/(1-e^{-y})=y[1+n_B(y)]$.

**Outer integral.** Since $1-n_F(z-y)=n_F(y-z)$,

$$\frac{I}{(k_BT)^2}=\int_{-\infty}^{\infty}y\,[1+n_B(y)]\,n_F(y-z)\,dy.$$

Bringing $n_B(y)+n_F(y-z)$ to a common denominator gives the identity

$$[1+n_B(y)]\,n_F(y-z)=\frac{n_B(y)+n_F(y-z)}{1+e^{-z}}.$$

It remains to find $G(z)=\int y\,[n_B(y)+n_F(y-z)]\,dy$. Differentiation under the integral is permitted because the differentiated integrand decays exponentially, uniformly for bounded $z$. It gives

$$G'(z)=\int y\,[-n_F'(y-z)]\,dy=z,$$

as $-n_F'$ is even with unit area. At $z=0$ the bracket is $1/\sinh y$, so expansion in exponentials gives

$$G(0)=2\int_0^\infty\frac{y\,dy}{\sinh y}=4\sum_{j=0}^{\infty}\int_0^\infty y\,e^{-(2j+1)y}dy=4\sum_{j=0}^{\infty}\frac1{(2j+1)^2}=\frac{\pi^2}{2}.$$

Thus $G(z)=(z^2+\pi^2)/2$, and

$$I=\frac12\,\frac{\xi^2+(\pi k_BT)^2}{1+e^{-\xi/k_BT}}.$$

## Step 5: momentum integral and prefactor

With $X=2k_F/q_s$, elementary integration gives

$$\int_0^{2k_F}\frac{dq}{(q^2+q_s^2)^2}=\frac{1}{2q_s^3}\left[\arctan X+\frac{X}{1+X^2}\right]=\frac{\pi}{4q_s^3}\,\Phi(X),$$

$$\Phi(X)=\frac2\pi\left[\arctan X+\frac{X}{1+X^2}\right].$$

The integrand is positive, so $\Phi<1$ for finite $X$, and $\Phi\to1$ as $X\to\infty$. Combining this with Steps 3 and 4,

$$\frac1\tau=K\,\Phi(X)\,\frac{(E-E_F)^2+(\pi k_BT)^2}{1+e^{-(E-E_F)/k_BT}},\qquad K=\frac{m^3e^4}{32\pi^2\hbar^7\varepsilon_0^2k_Fq_s^3}.$$

The definition of $q_s$ gives $e^2/\varepsilon_0=\pi^2\hbar^2q_s^2/(mk_F)$. Substitution turns the prefactor into

$$K=\frac{\pi^2mq_s}{32\hbar^3k_F^3}.$$

The plasma frequency satisfies $\omega_p^2=ne^2/(\varepsilon_0m)=k_F^3e^2/(3\pi^2\varepsilon_0m)$. Comparison with $q_s^2$ gives $q_s=\sqrt3\,\omega_p/v_F$. Finally, $m/(\hbar^3k_F^3v_F)=m^2/(\hbar^4k_F^4)=1/(4E_F^2)$, and therefore

$$K=\frac{\pi^2\sqrt3}{128}\,\frac{\omega_p}{E_F^2}.$$

Under premise 5, $\Phi$ is replaced by 1 and the Quinn–Ferrell form follows:

$$\boxed{\frac1\tau=\frac{\pi^2\sqrt3\,\omega_p}{128E_F^2}\,\frac{(E-E_F)^2+(\pi k_BT)^2}{1+e^{-(E-E_F)/k_BT}}}$$

For $T\to0$ and $E>E_F$ it reduces to $1/\tau=K(E-E_F)^2$.

## Step 6: dependence on density

The density parameter $r_s$ is defined by $n^{-1}=\tfrac43\pi(r_sa_0)^3$, with $a_0$ the Bohr radius. With $\lambda=(9\pi/4)^{1/3}$ and the Hartree energy $E_h=\hbar^2/(ma_0^2)$,

$$k_F=\frac{\lambda}{r_sa_0},\qquad E_F=\frac{\lambda^2E_h}{2r_s^2},\qquad \hbar\omega_p=\frac{\sqrt3\,E_h}{r_s^{3/2}}.$$

Insertion into $\tau=1/[K(E-E_F)^2]$ gives the zero-temperature lifetime

$$\tau=\frac{32\lambda^4\hbar E_h}{3\pi^2}\,\frac{r_s^{-5/2}}{(E-E_F)^2}.$$

The coefficient $32\lambda^4\hbar E_h/3\pi^2$ equals 263 fs eV².

## Numerical illustration: a model metal line

A metal line is modelled as the uniform electron gas of premise 1, with the free-electron mass and an assumed $r_s=$ 2.5. An electron is injected at $E-E_F=$ 0.5 eV, and the line is at 300 K.

The model has $E_F=$ 8.02 eV and $\hbar\omega_p=$ 11.9 eV. The ratios required to be small by premise 4 are $\xi/E_F=$ 0.0624 and $\xi/(\hbar v_Fq_s)=$ 0.0242; since $k_BT<\xi$, the thermal ratios are smaller still.

| Expression used | Lifetime (fs) |
|---|---|
| Quinn–Ferrell, $T=0$ | 106 |
| Quinn–Ferrell, 300 K | 104 |
| With $\Phi(X)$, 300 K | 112 |

For this density $X=$ 1.55, which is below 2, so premise 5 is not met. The finite range of momentum transfer then has to be kept. It multiplies the rate by $\Phi=$ 0.926 and lengthens the lifetime accordingly. Under premises 1 to 4, the lifetime of the injected electron in the model line is 112 fs.